# Current carried by evanescent Bloch states and by their superpositions

## 1. Definitions and conventions

An electron of mass \(m\) moves along \(x\) in a real, local, periodic potential, \(V(x+a)=V(x)\), without a magnetic field. Its energy \(E\) is real, and its wave function obeys

\[
\psi''=\frac{2m}{\hbar^2}\,[V(x)-E]\,\psi . \tag{1}
\]

A prime means \(d/dx\). The particle current is

\[
j=\frac{\hbar}{m}\,\mathrm{Im}(\psi^*\psi') . \tag{2}
\]

It is counted positive towards increasing \(x\); the electric current has the opposite sign. Writing \(\psi=|\psi|e^{i\chi}\) gives \(\psi^*\psi'=|\psi||\psi|'+i|\psi|^2\chi'\), so that

\[
j=\frac{\hbar}{m}|\psi|^2\chi' .
\]

A current therefore needs a phase that varies in space. A real function, or a real function times one complex constant, carries none.

A Bloch state is a solution that is multiplied by a constant when \(x\) advances by one period: \(\psi(x+a)=\lambda\psi(x)\). It is evanescent if \(|\lambda|\neq1\). It then grows without limit on one side, so it is not a state of the infinite crystal. It becomes admissible in a half-crystal or a film, where the growing side is cut off by a contact.

The statement to be proved has two parts, for \(E\) inside a gap.

- A single evanescent Bloch state has \(j=0\) at every \(x\).
- Let \(\phi_-\) and \(\phi_+\) be the decaying and growing states, chosen real. Then \(\psi=A\phi_-+B\phi_+\) has

\[
j=\frac{\hbar}{m}\,W\,|A||B|\sin\theta,\qquad \theta=\arg B-\arg A, \tag{3}
\]

with the constant \(W=\phi_-\phi_+'-\phi_+\phi_-'\neq0\). The phase sets the current once the amplitudes are given; at \(\theta=0\) or \(\pi\) the pair, too, carries none.

## 2. The current is independent of position

Differentiate (2). The term \(\psi'^*\psi'\) is real and drops out, and (1) replaces \(\psi''\):

\[
\frac{dj}{dx}=\frac{\hbar}{m}\mathrm{Im}(\psi^*\psi'')
=\frac{2}{\hbar}\,\mathrm{Im}\big([V-E]\,|\psi|^2\big)=0, \tag{4}
\]

because \(V\), \(E\) and \(|\psi|^2\) are real. This holds for every solution of (1), growing or decaying.

## 3. The two Bloch states in a gap

Equation (1) is of second order, so a solution is fixed by its value and slope at one point. Let \(c(x)\) and \(d(x)\) be the real solutions with \(c(0)=1,\ c'(0)=0\) and \(d(0)=0,\ d'(0)=1\). Advancing one period gives

\[
\begin{pmatrix}\psi(a)\\ \psi'(a)\end{pmatrix}
=M\begin{pmatrix}\psi(0)\\ \psi'(0)\end{pmatrix},\qquad
M=\begin{pmatrix}c(a)&d(a)\\ c'(a)&d'(a)\end{pmatrix}.
\]

The matrix \(M\) is real. Its determinant is the Wronskian \(cd'-dc'\) at \(x=a\). The derivative of this Wronskian is \(cd''-dc''\), which vanishes because (1) gives \(c''\) and \(d''\) the same factor. Its value is therefore the one at \(x=0\), namely 1. The eigenvalues of \(M\) obey

\[
\lambda^2-(\mathrm{tr}\,M)\,\lambda+1=0 .
\]

Their product is 1. If \(|\mathrm{tr}\,M|<2\), they are a complex pair of unit modulus, and the energy lies in a band. If \(|\mathrm{tr}\,M|>2\), they are real and differ in modulus. No bounded Bloch state exists, and the energy lies in a gap. Then

\[
\lambda=s\,e^{-\kappa a},\quad \frac1\lambda=s\,e^{\kappa a},\quad
s=\pm1,\quad \cosh\kappa a=\tfrac12|\mathrm{tr}\,M|, \tag{5}
\]

with \(\kappa>0\). In terms of a complex wave number, the decaying state has \(i\kappa\) for \(s=1\) and \(\pi/a+i\kappa\) for \(s=-1\).

Since \(M\) and \(\lambda\) are real, the equation \((M-\lambda)v=0\) has a real solution \(v\). Real starting data and a real differential equation give a real function. Each evanescent state is thus real up to a constant factor, and we choose that factor so that \(\phi_-\) and \(\phi_+\) are real.

## 4. One evanescent state carries no current

For \(\psi=A\phi_-\), a shift by one period multiplies both \(\psi\) and \(\psi'\) by the real number \(\lambda\). Hence

\[
j(x+a)=\lambda^2 j(x).
\]

By (4), \(j(x+a)=j(x)\). Subtracting gives \((1-\lambda^2)\,j=0\), and since \(\lambda^2\ne1\), \(j=0\). The growing state follows in the same way with \(1/\lambda\).

The physical content is a conflict between two requirements. A steady state needs equal flux through every plane, whereas a flux belonging to a decaying state would have to decay with it. Only zero satisfies both. The reality of \(\phi_\pm\) gives the same answer: the phase \(\chi\) has no gradient.

The flux argument extends to three dimensions. Take a real local potential, a real wave vector parallel to the contact, and a lattice translation \(a\) normal to it, with \(\psi\to\lambda\psi\). Let \(J(x)\) be the current through one lateral unit cell at height \(x\). Flux through opposite side faces cancels, because the current density is laterally periodic, so \(J\) is constant. But \(J(x+a)=|\lambda|^2J(x)\), so \(J=0\). This concerns the integrated current; the argument does not exclude local currents that circulate within the cell.

## 5. The pair carries a constant current

Insert \(\psi=A\phi_-+B\phi_+\) into \(\psi^*\psi'\):

\[
\psi^*\psi'=|A|^2\phi_-\phi_-'+|B|^2\phi_+\phi_+'
+A^*B\,\phi_-\phi_+'+AB^*\,\phi_+\phi_-' .
\]

The first two terms are real: neither state contributes on its own. Since \(AB^*\) is the conjugate of \(A^*B\), \(\mathrm{Im}(AB^*)=-\mathrm{Im}(A^*B)\), and

\[
\mathrm{Im}(\psi^*\psi')=\mathrm{Im}(A^*B)\,(\phi_-\phi_+'-\phi_+\phi_-')
=|A||B|\sin\theta\;W .
\]

This is (3). The Wronskian is constant for the reason given in Section 3. It is not zero: if it were, the data \((\phi_-,\phi_-')\) and \((\phi_+,\phi_+')\) would be proportional at one point, hence the functions would be proportional everywhere, which their different factors \(\lambda\) and \(1/\lambda\) exclude.

That the current does not decay from cell to cell can be seen directly. Over one period \(\phi_-\) and its slope are multiplied by \(\lambda\), \(\phi_+\) and its slope by \(1/\lambda\), so each product in \(W\) regains its value. The current is an interference term in which decay and growth compensate.

The density is not constant:

\[
|\psi|^2=|A|^2\phi_-^2+|B|^2\phi_+^2+2|A||B|\cos\theta\;\phi_-\phi_+ . \tag{6}
\]

Interference enters the density through \(\cos\theta\) and the current through \(\sin\theta\).

The value of \(\theta\) depends on a convention. Replacing \(\phi_+\) by \(-\phi_+\) changes the sign of \(W\) and, for the same \(\psi\), the sign of \(B\). Then \(\theta\) shifts by \(\pi\), and \(W\sin\theta\) is unchanged. A quoted phase therefore needs a stated choice of the real functions.

## 6. Contrast with propagating states

Inside a band, take Bloch states \(\psi_q\) and \(\psi_{-q}=\psi_q^*\) with factors \(e^{\pm iqa}\), where \(q\) is real and \(qa\) is not a multiple of \(\pi\). For two solutions \(f,h\) at the same real energy define

\[
j[f,h]=\frac{\hbar}{2im}\,(f^*h'-f'^*h).
\]

It is constant, since its derivative contains \(f^*h''-f''^*h\), which vanishes by (1). For \(f=h\) it is the ordinary current. For \(f=\psi_q\), \(h=\psi_{-q}\), each period multiplies \(f^*\) by \(e^{-iqa}\) and \(h\) by \(e^{-iqa}\). A constant that equals itself times \(e^{-2iqa}\neq1\) is zero. The cross terms vanish, and

\[
j=(|A|^2-|B|^2)\,j_q ,
\]

because conjugation reverses the current. The relative phase does not matter.

Both cases follow one rule: \(j[f,h]\) can be nonzero only if \(\lambda_f^*\lambda_h=1\). In a band each state satisfies this with itself. In a gap \(\lambda^2\neq1\), but \(\lambda\cdot\lambda^{-1}=1\), so each state satisfies it only with its partner.

## 7. What a contact does to the phase

### A semi-infinite crystal

Let a metal fill \(x<0\), with constant potential and wave number \(k>0\), and let the crystal fill \(x>0\). The growing state is excluded, so the gap-state tail is \(A\phi_-\) and carries no current. In the metal \(\psi=e^{ikx}+re^{-ikx}\). If \(\phi_-(0)\neq0\), set \(p=\phi_-'(0)/\phi_-(0)\), a real number. Continuity of \(\psi'/\psi\) gives

\[
\frac{ik(1-r)}{1+r}=p
\quad\Rightarrow\quad r=\frac{ik-p}{ik+p},\qquad |r|=1 .
\]

If \(\phi_-(0)=0\), then \(r=-1\). The metal wave penetrates and is totally reflected: there is charge in the tail, but no steady flow.

### A film between two electrodes

Let the crystal end at \(L=Na\), with an identical electrode beyond. For an electron incident from the left, the far electrode contains only an outgoing wave, so

\[
\psi'(L)=ik\,\psi(L). \tag{7}
\]

A real function times a constant cannot satisfy this, so both amplitudes are needed. The second contact supplies the partner state and fixes its phase.

For an explicit result let the cell be mirror symmetric about the contact plane, \(V(-x)=V(x)\) for the periodic potential. Then \(\phi_-(-x)\) is also a solution, and it grows to the right. We choose \(\phi_+(x)=\phi_-(-x)\) and \(\phi_-(0)=1\). The value can be set to 1 because it is not zero: otherwise \(\phi_-\) and its mirror image would both vanish at \(x=0\) and be proportional, although one decays and the other grows. The same argument shows \(p=\phi_-'(0)\neq0\). Thus

\[
\phi_+(0)=1,\qquad \phi_+'(0)=-p,\qquad W=-2p .
\]

At \(x=L\) the decaying data are multiplied by \(\lambda^N\) and the growing data by \(\lambda^{-N}\). Condition (7) becomes

\[
A\lambda^N(p-ik)-B\lambda^{-N}(p+ik)=0 .
\]

With \(\mu=\lambda^{2N}=e^{-2\kappa L}\),

\[
\frac BA=\mu\,\frac{p-ik}{p+ik}=\mu\,e^{i\theta},\qquad
\sin\theta=-\frac{2kp}{k^2+p^2}. \tag{8}
\]

The last form follows from \((p-ik)/(p+ik)=(p-ik)^2/(p^2+k^2)\), whose imaginary part is \(-2kp/(p^2+k^2)\). At fixed energy and fixed electrodes, adding whole cells changes the ratio of amplitudes but not the phase. Moreover \(W\sin\theta=4kp^2/(k^2+p^2)>0\): the current flows towards the outgoing side.

### Transmission

Let the incident amplitude be \(\alpha\) and the reflected one \(\beta\). At \(x=0\), \(\psi=\alpha+\beta\) and \(\psi'=ik(\alpha-\beta)\), so \(\psi'+ik\psi=2ik\alpha\). In the film this reads

\[
A(p+ik)-B(p-ik)=2ik\alpha .
\]

Inserting (8) and taking out \(A(p+ik)\),

\[
A(p+ik)\,(1-\mu e^{2i\theta})=2ik\alpha,\qquad
|A|^2=\frac{4k^2|\alpha|^2}{(k^2+p^2)\,|1-\mu e^{2i\theta}|^2}.
\]

The transmission \(T\) is \(j\) divided by the incident current \(\hbar k|\alpha|^2/m\). With \(|B|=\mu|A|\) and \(W=-2p\),

\[
T=\frac{-2p\,\mu|A|^2\sin\theta}{k|\alpha|^2}
=\frac{4\mu\sin\theta}{|1-\mu e^{2i\theta}|^2}\left(\frac{-2kp}{k^2+p^2}\right)
=\frac{4\mu\sin^2\theta}{|1-\mu e^{2i\theta}|^2}.
\]

The denominator is \(1-2\mu\cos2\theta+\mu^2=(1-\mu)^2+4\mu\sin^2\theta\), and \((1-\mu)^2/4\mu=\sinh^2\kappa L\). Dividing by \(4\mu\),

\[
T=\frac{\sin^2\theta}{\sin^2\theta+\sinh^2\kappa L}. \tag{9}
\]

For \(\kappa L\gg1\), \(\sinh^2\kappa L\simeq e^{2\kappa L}/4\) and

\[
T\simeq4\sin^2\theta\;e^{-2\kappa L}. \tag{10}
\]

The exponential belongs to the crystal alone. The prefactor is set by the relative phase, which by (8) depends on the electrode through \(k\) and on the crystal through \(p\). As \(L\to\infty\) the current vanishes, and the half-crystal result returns.

A rectangular barrier is a second case. There \(\phi_\mp=e^{\mp\kappa x}\), \(p=-\kappa\) and \(\sin\theta=2k\kappa/(k^2+\kappa^2)\), so (9) gives

\[
T=\left[1+\frac{(k^2+\kappa^2)^2}{4k^2\kappa^2}\sinh^2\kappa L\right]^{-1},
\]

the familiar tunnelling formula.

## 8. Where the result fails

At a band edge \(\lambda^2=1\), and the step from \((1-\lambda^2)j=0\) to \(j=0\) is lost. If \(M\) then has only one eigenvector, the single Bloch state is still real and carries no current, but the second solution is not a Bloch state, and the pair used in (3) does not exist.

Loss also breaks the argument. If scattering removes electrons from the coherent wave, represented by \(V\to V-i\Gamma\) with constant \(\Gamma>0\), equation (4) becomes

\[
\frac{dj}{dx}=-\frac{2\Gamma}{\hbar}|\psi|^2,\qquad
j(x)=\frac{2\Gamma}{\hbar}\int_x^\infty|\psi|^2dx' ,
\]

for a tail that vanishes at infinity. A single decaying state now carries a current, which feeds the loss deeper in the crystal and decreases with depth.

## 9. Worked example: a 2.1 nm film

Take \(V=4.8\ \mathrm{eV}\times\cos(2\pi x/a)\) with \(a=0.35\) nm and six cells, so \(L=2.10\) nm. The contact planes lie at maxima of \(V\). The first gap of this model is 4.755 eV, and its conduction-edge mass is 0.274 electron masses. The energy lies 1.00 eV below the conduction edge. The kinetic energy in the electrodes is 5.0 eV, hence \(k=11.456\ \mathrm{nm^{-1}}\).

Numerical solution over one cell gives \(\kappa=2.5114\ \mathrm{nm^{-1}}\) and \(p=-6.2978\ \mathrm{nm^{-1}}\). The envelope of the density in a single tail falls by a factor \(e\) in \(1/2\kappa=0.199\) nm. From (8),

\[
\sin\theta=\frac{2(11.456)(6.2978)}{11.456^2+6.2978^2}=0.844,\qquad \theta=122.4^\circ ,
\]

\[
|B/A|=e^{-2(5.274)}=2.62\times10^{-5}.
\]

Equation (10) gives \(T\simeq4(0.844)^2(2.62\times10^{-5})=7.5\times10^{-5}\), and (9) agrees to this accuracy.

Normalise the incident wave to one electron per nm, which corresponds to an incident current of 212.5 µA in magnitude. Then \(|A|=1.7526\) and \(|B|=4.600\times10^{-5}\), both in \(\mathrm{nm^{-1/2}}\), and \(W=12.596\ \mathrm{nm^{-1}}\). The pair formula, divided by the incident current, gives

\[
\frac{W|A||B|\sin\theta}{k}
=\frac{12.596\,(1.7526)(4.600\times10^{-5})(0.844)}{11.456}
=7.5\times10^{-5},
\]

or 0.0159 µA. The scattering state, integrated directly from the outgoing side, has this current at all four sampled positions:

| \(x\) (nm) | density (1/nm) | current (µA) |
|---|---|---|
| 0.00 | 3.07 | 0.0159 |
| 0.70 | 0.0912 | 0.0159 |
| 1.40 | 0.00263 | 0.0159 |
| 2.10 | 0.0000748 | 0.0159 |

The growing component is tiny at the entrance, yet without it the current would be zero. At the exit \(|A|e^{-\kappa L}=|B|e^{\kappa L}\), and the two components are equally strong. Since \(\cos\theta=-0.536\), they interfere destructively there: by (6) the density is \(2(1+\cos\theta)=0.93\) times that of the decaying component alone.

With \(|A|\) and \(|B|\) held fixed, a phase of \(90^\circ\) would give 0.0188 µA, \(0^\circ\) and \(180^\circ\) would give zero, and \(270^\circ\) would give \(-0.0188\) µA. These phases need other boundary conditions than (7) with the present electrodes.

Direct integration was also compared with (9) for 2 and 6 cells, at energies 0.3, 1.0 and 2.5 eV below the conduction edge and electrode energies of 5 and 10 eV. In all twelve cases the transmissions agreed to within one part in \(10^6\).

## 10. The model beside a real contact

The parameters are in the regime of a thin Ga2O3 layer between nickel contacts: a gap of roughly 4.8 eV, an electron mass of roughly 0.28 and a barrier of roughly 1 eV. The period is a model parameter, not a lattice constant of Ga2O3. The electrodes are free-electron stand-ins without the d bands of nickel, and the conduction edge of the model lies at the zone boundary rather than at the zone centre, so \(p\) and the prefactor \(\sin^2\theta\) belong to the model only. The valence band is far from the real one: its edge mass has magnitude 0.59, whereas the upper valence band of Ga2O3 is much flatter. If the decay is instead taken from the conduction band alone, \(\kappa=\sqrt{2m_c\Phi}/\hbar=2.68\ \mathrm{nm^{-1}}\), with \(m_c\) the conduction-edge mass and \(\Phi=1\) eV, and the exponential factor falls to 0.49 of its model value. This estimate takes the band as parabolic 1 eV into the gap. A two-band form with the same mass, \(\kappa^2=2m_c\Phi(1-\Phi/E_g)/\hbar^2\) with \(E_g\) the gap, gives 2.38 \(\mathrm{nm^{-1}}\) and raises the factor to 1.7 of its model value, so even the direction of this correction depends on the real complex band. Image forces raise \(T\). With a rough fast permittivity of 3.6 they lower the barrier by 0.13 eV at midplane, where the lowering is least; applied uniformly, this already raises \(T\) by a factor 1.7. The lowering grows towards the contacts, so the full image profile raises \(T\) further, by a factor of roughly 3 to 6 in all if the classical image potential is held constant within 0.15 to 0.03 nm of each contact. Raising the electrode energy to 10 eV at fixed \(\kappa\) and \(p\) lowers \(T\) to 0.64 of its value, through \(\sin^2\theta\) alone.

Motion along the layer and temperature also change the result. A transverse energy of 0.1 eV in the film, taken as an example, reduces \(T\) to 0.69 of its value, and raising the energy by \(k_BT=0.026\) eV at 300 K increases it by about 10%. Averaged over the thermal spread of energies around a Fermi level at \(E\), for small bias, the increase is only about 2%. The Boltzmann factor for passing over the barrier, \(1.6\times10^{-17}\), is negligible beside \(T\). A doping of \(10^{18}\ \mathrm{cm^{-3}}\), fully depleted and with a rough static permittivity of 10, bends the bands by about 1 meV. A bias of 0.1 V would add a field of 0.48 MV/cm, which the zero-bias calculation omits. Defects and rough interfaces, which can open other paths, are not estimated. The barrier height matters as well: 0.8 eV instead of 1.0 eV multiplies \(T\) by 2.3, and 1.2 eV multiplies it by 0.48. The result is thus a rough estimate for one coherent channel, not a device current density.

## Computed results

```
period a = 0.35 nm; cosine amplitude = 4.8 eV
film: 6 cells, L = 2.10 nm
gap of the model = 4.755 eV
conduction-edge mass = 0.274 electron masses
valence-edge mass = -0.591 electron masses
energy below conduction edge = 1.00 eV
electrode kinetic energy = 5.0 eV
electrode wave number k = 11.456 1/nm
decay constant kappa = 2.5114 1/nm
density tail length 1/(2 kappa) = 0.1991 nm
kappa*L = 5.2740 (no unit)
contact slope p = -6.2978 1/nm
Wronskian W = 12.5956 1/nm
relative phase theta = 122.400 deg
sin(theta) = 0.84432 (no unit)
|A| = 1.75260 nm^-1/2
|B| = 4.5999e-05 nm^-1/2
|B/A| = 2.6246e-05 (no unit)
transmission T = 7.4840e-05 (no unit)
thick-film estimate of T = 7.4842e-05 (no unit)
incident density = 1 electron per nm
incident current = 212.48 uA
transmitted current = 0.01590 uA
pair-formula current = 0.01590 uA
x = 0.00 nm: density 3.0715e+00 1/nm, current 0.01590 uA
x = 0.70 nm: density 9.1196e-02 1/nm, current 0.01590 uA
x = 1.40 nm: density 2.6287e-03 1/nm, current 0.01590 uA
x = 2.10 nm: density 7.4840e-05 1/nm, current 0.01590 uA
same |A|,|B|, phase 0 deg: current 0.00000 uA
same |A|,|B|, phase 90 deg: current 0.01883 uA
same |A|,|B|, phase 180 deg: current 0.00000 uA
same |A|,|B|, phase 270 deg: current -0.01883 uA
single-state current / (hbar kappa/m * envelope^2) < 1e-12
Neglected effects (rough inputs):
fast permittivity 3.6, static 10.0 (no unit)
midplane image lowering = 0.132 eV
T ratio for that uniform lowering = 1.716
one-band decay constant = 2.6814 1/nm
one-band exponential factor / model factor = 0.490
T ratio, 0.1 eV transverse energy in film = 0.686
thermal energy at 300 K = 0.02585 eV
T ratio for energy raised by kT = 1.107
Boltzmann factor over barrier, 300 K = 1.59e-17
T ratio, electrode energy 10 eV = 0.640
band bending at doping 1e+18 cm^-3 = 9.97e-04 eV
field at 0.1 V bias = 0.476 MV/cm
```
